**Edge-based synthesis of a rectangular mask opening, measured against a 3D solution**

The program splits the exit field $E_x$ into thin-mask, isolated-edge, opposite-edge coupling and corner terms. The opening has sides $w,h$ in a cell of period $P$; `eps` is the absorber permittivity, `D` its thickness times $k_0$, and `M` the highest Fourier order. Assertions compare the slit solver with the slab formula, the 3D solver with both slit polarizations, and total power with unity for a lossless film. Others compare the weak-contrast corner and cross-polarized field with Green-function quadrature, and require near-quadratic coupling at weak contrast, weaker coupling at larger edge distance, and a gain from adding edges. For a rough TaN model with an 80 × 60 nm opening, edge terms at `M` = 16 reduce the near-field error from 43% to about 9% of the opening signal. In the pupil-reachable orders they reduce it from 15% to 0.69% of the signal in those orders. The near-field errors are not converged and still rise slowly with `M`. The remaining near-field error is mostly the corner term, and adding the coupling and a product of slit corrections reduces it to 2.2%. The output also shows that the small coupling area is below the cutoff shift, and that an unfolded double pass, which leaves out reflection from the absorber's front surface, raises the near-field synthesis error to 21%.

## Program and output

```python
"""Near field of a rectangular mask opening: result under test.
F = thin + edges + coupling + corner, for Ex at the exit face of an absorber.
thin: film amplitudes inside/outside the opening; edges: isolated-edge terms;
coupling: rigorous 2D slit minus its two isolated edges; corner: 3D remainder.
Symbols: w,h opening sizes along x,y; P cell period; M highest Fourier order;
eps absorber permittivity; D = k0*d phase thickness; time factor exp(-i omega t).
Incident E is along x. Transverse wave numbers are in units of k0.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.linalg import toeplitz

photon_ev = 91.8
wavelength = const.h * const.c / (photon_ev * const.e) * 1e9
k0 = 2 * np.pi / wavelength
thickness = 60.0
index = 0.93 + 0.04j
eps_abs = index**2
depth = k0 * thickness
width, height, cell = 80.0, 60.0, 160.0
NA, reduction = 0.33, 4.0


def film(eps, D):
    """Slab amplitude in vacuum, with all internal reflections."""
    n = np.sqrt(eps + 0j)
    return 4*n*np.exp(1j*n*D) / ((n+1)**2 - (n-1)**2*np.exp(2j*n*D))


def box(w, P, M):
    m = np.arange(-M, M + 1)
    return w / P * np.sinc(m * w / P)


def box_matrix(w, P, M):
    m = np.arange(2 * M + 1)
    return toeplitz(w / P * np.sinc(m * w / P))


def forward_root(g2):
    g = np.sqrt(g2 + 0j)
    return np.where(g.real + g.imag < 0, -g, g)


def slab_match(W, V, g, Y, D, inc):
    """Match layer modes to vacuum on both faces; return exit, reflected E."""
    X = np.exp(1j * g * D)
    A, B = Y @ W + V, (Y @ W - V) * X
    G = np.linalg.solve(A, B)
    a = np.linalg.solve(A - B @ G, 2 * Y @ inc)
    b = -G @ a
    return W @ (X * a + b), W @ (a + X * b) - inc


def slit(pol, w, P, M, eps, D, sine=0.0):
    """2D slit; pol is the direction of E relative to the edges."""
    K = sine + np.arange(-M, M + 1) * wavelength / P
    one = np.eye(2 * M + 1)
    R = box_matrix(w, P, M)
    e = eps * one + (1 - eps) * R
    g0 = np.sqrt(1 - K**2 + 0j)
    if pol == "parallel":
        op = e - np.diag(K**2)
        g2, W = np.linalg.eig(op)
        g = forward_root(g2)
        V = 1j * (op @ W) / g
        Y = np.diag(1j * g0)
    else:
        A = np.linalg.inv(one / eps + (1 - 1 / eps) * R)
        Z = np.linalg.inv(e)
        g2, W = np.linalg.eig((one - K[:, None] * Z * K[None, :]) @ A)
        g = forward_root(g2)
        V = 1j * (A @ W) / g
        Y = np.diag(1j / g0)
    inc = np.zeros(2 * M + 1, complex)
    inc[M] = 1
    return slab_match(W, V, g, Y, D, inc)[0]


def opening(w, h, P, M, eps, D):
    """3D Fourier modal solution; Ex is even-even, Ey is odd-odd in x,y."""
    n = 2 * M + 1
    C, S = np.zeros((n, M + 1)), np.zeros((n, M))
    C[M, 0] = 1
    for m in range(1, M + 1):
        C[M + m, m] = C[M - m, m] = np.sqrt(0.5)
        S[M + m, m - 1], S[M - m, m - 1] = np.sqrt(0.5), -np.sqrt(0.5)
    K = np.arange(-M, M + 1) * wavelength / P
    T = S.T @ np.diag(K) @ C
    Ie, Io, one = np.eye(M + 1), np.eye(M), np.eye(n)
    Rx, Ry = box_matrix(w, P, M), box_matrix(h, P, M)
    Ax = np.linalg.inv(one / eps + (1 - 1 / eps) * Rx)
    Ay = np.linalg.inv(one / eps + (1 - 1 / eps) * Ry)
    ne, no = (M + 1)**2, M**2
    ex = eps*np.eye(ne) + np.kron(C.T @ Ax @ C - eps*Ie, C.T @ Ry @ C)
    ey = eps*np.eye(no) + np.kron(S.T @ Rx @ S, S.T @ Ay @ S - eps*Io)
    ez = eps*np.eye(M*(M+1)) + (1-eps)*np.kron(S.T @ Rx @ S, C.T @ Ry @ C)
    Z = np.linalg.inv(ez)
    Dx, Dy = np.kron(T, Ie), np.kron(Io, T.T)
    ZDx, ZDy = Z @ Dx, Z @ Dy
    Pm = np.block([[Dx.T @ ZDy, np.eye(ne) - Dx.T @ ZDx],
                   [Dy.T @ ZDy - np.eye(no), -Dy.T @ ZDx]])

    def q_matrix(a, b):
        return np.block([[np.kron(T, T), b - np.kron(T @ T.T, Io)],
                         [np.kron(Ie, T.T @ T) - a, -np.kron(T.T, T.T)]])

    Q = q_matrix(ex, ey)
    g2, W = np.linalg.eig(-Pm @ Q)
    g = forward_root(g2)
    V = (Q @ W) / (1j * g)
    ke = np.arange(M + 1) * wavelength / P
    ko = ke[1:]
    g0 = np.sqrt(np.concatenate([
        (1 - ke[:, None]**2 - ke[None, :]**2).ravel(),
        (1 - ko[:, None]**2 - ko[None, :]**2).ravel()]) + 0j)
    Y = q_matrix(np.eye(ne), np.eye(no)) / (1j * g0)
    inc = np.zeros(ne + no, complex)
    inc[0] = 1
    out = []
    for v in slab_match(W, V, g, Y, D, inc):
        out.append(C @ v[:ne].reshape(M + 1, M + 1) @ C.T)
        out.append(S @ v[ne:].reshape(M, M) @ S.T)
    return out


@lru_cache(maxsize=None)
def isolated_edge(pol, P, M, eps, D, L):
    """Fourier amplitudes, at the orders of cell P, of one edge correction."""
    J = int(round((M + 3) * L / P))
    j, m = np.arange(-J, J + 1), np.arange(-M, M + 1)
    tb = film(eps, D)
    c = slit(pol, L / 2, L, J, eps, D)
    c = c - (np.exp(1j * D) - tb) * box(L / 2, L, J)
    c[J] -= tb
    N = 8 * J
    s = (np.arange(N) / N - 0.5) * L
    e = np.exp(2j * np.pi * np.outer(s - L / 4, j) / L) @ c
    u = np.clip((np.abs(s) / L - 0.125) / 0.25, 0, 1)
    e = e * np.cos(np.pi * u / 2)**2
    return np.exp(-2j * np.pi * np.outer(m, s) / P) @ e * L / (N * P)


def slit_parts(pol, w, P, M, eps, D, L):
    """Two isolated-edge terms and the remaining opposite-edge coupling."""
    tb = film(eps, D)
    E = isolated_edge(pol, P, M, eps, D, L)
    shift = np.exp(1j * np.pi * np.arange(-M, M + 1) * w / P)
    edges = E * shift + E[::-1] / shift
    rest = slit(pol, w, P, M, eps, D)
    rest = rest - (np.exp(1j * D) - tb) * box(w, P, M) - edges
    rest[M] -= tb
    return edges, rest


def green(kx, ky, D):
    """First-order Ex amplitude per unit permittivity change (quadrature)."""
    g = np.sqrt(1 - kx**2 - ky**2 + 0j)
    x, wt = np.polynomial.legendre.leggauss(60)
    total = sum(q * D / 2 * np.exp(1j*g*(D - z) + 1j*z)
                for z, q in zip((x + 1) * D / 2, wt))
    return 0.5j / g * total * (1 - kx**2)


def corner_kernel(P, M, D):
    k = np.arange(-M, M + 1) * wavelength / P
    kx, ky = k[:, None], k[None, :]
    z = 0 * kx * ky
    return (green(kx + z, ky + z, D) - green(kx + z, z, D)
            - green(z, ky + z, D) + green(z, z, D))


def decompose(w, h, P, M, eps, D):
    Ex, Ey = opening(w, h, P, M, eps, D)[:2]
    tb = film(eps, D)
    delta = np.exp(1j * D) - tb
    rx, ry = box(w, P, M), box(h, P, M)
    ax, cx = slit_parts("perpendicular", w, P, M, eps, D, 8 * P)
    ay, cy = slit_parts("parallel", h, P, M, eps, D, 8 * P)
    signal = Ex.copy()
    signal[M, M] -= tb
    thin = delta * np.outer(rx, ry)
    edges = np.outer(ax, ry) + np.outer(rx, ay)
    coupling = np.outer(cx, ry) + np.outer(rx, cy)
    return dict(signal=signal, Ey=Ey, thin=thin, edges=edges,
                coupling=coupling, corner=signal - thin - edges - coupling,
                product=np.outer(ax + cx, ay + cy) / delta, delta=delta,
                P=P, M=M)


def rel(a, b):
    return np.linalg.norm(a) / np.linalg.norm(b)


def errors(r, mask=None):
    """Relative errors: thin; thin+edges; thin+edges+coupling."""
    m = np.ones(r["signal"].shape) if mask is None else mask
    s = r["signal"] * m
    return (rel(s - r["thin"] * m, s),
            rel((r["coupling"] + r["corner"]) * m, s), rel(r["corner"] * m, s))


def area(r, name):
    return r[name][r["M"], r["M"]] * r["P"]**2 / r["delta"]


# ---- solver tests
for pol in ("parallel", "perpendicular"):
    t = slit(pol, 0.0, cell, 4, eps_abs, depth)
    assert abs(t[4] - film(eps_abs, depth)) < 1e-10
a = opening(40, 80, 80, 6, eps_abs, depth)[0][:, 6]
b = slit("perpendicular", 40, 80, 6, eps_abs, depth)
c = opening(80, 30, 80, 6, eps_abs, depth)[0][6, :]
d = slit("parallel", 30, 80, 6, eps_abs, depth)
slit_gap = max(rel(a - b, b), rel(c - d, d))
assert slit_gap < 1e-7


def power(Ex, Ey, P, M):
    k = np.arange(-M, M + 1) * wavelength / P
    kx, ky = k[:, None], k[None, :]
    g2 = 1 - kx**2 - ky**2
    g = np.sqrt(np.where(g2 > 0, g2, 1))
    Ez = (kx * Ex + ky * Ey) / g
    flux = g * (abs(Ex)**2 + abs(Ey)**2 + abs(Ez)**2)
    return np.sum(np.where(g2 > 0, flux, 0))


tx, ty, fx, fy = opening(40, 30, 80, 6, 0.6, depth)
power_gap = abs(power(tx, ty, 80, 6) + power(fx, fy, 80, 6) - 1)
assert power_gap < 1e-7

# ---- weak contrast: corner and Ey against the vacuum Green function
weak, Pw, Mw = 3e-4, 80.0, 7
tb = film(1 + weak, depth)
dl = np.exp(1j * depth) - tb
rx, ry = box(40, Pw, Mw), box(30, Pw, Mw)
Fx, Fy = opening(40, 30, Pw, Mw, 1 + weak, depth)[:2]
sx = slit("perpendicular", 40, Pw, Mw, 1 + weak, depth)
sy = slit("parallel", 30, Pw, Mw, 1 + weak, depth)
Fx[Mw, Mw] -= tb
sx[Mw] -= tb
sy[Mw] -= tb
K3 = Fx - np.outer(sx, ry) - np.outer(rx, sy) + dl * np.outer(rx, ry)
K1 = -weak * np.outer(rx, ry) * corner_kernel(Pw, Mw, depth)
k = np.arange(-Mw, Mw + 1) * wavelength / Pw
kx, ky = np.meshgrid(k, k, indexing="ij")
Ey1 = weak*np.outer(rx, ry)*kx*ky*green(kx, ky, depth)/(1 - kx**2)
corner_gap, ey_gap = rel(K3 - K1, K1), rel(Fy - Ey1, Ey1)
assert corner_gap < 0.03 and ey_gap < 0.03

# ---- opposite-edge coupling: second order in contrast, falls with distance
low = slice(12 - 7, 12 + 8)
cw = [np.linalg.norm(slit_parts("parallel", 60.0, 160.0, 12, 1 - q, depth,
                                1280.0)[1][low]) for q in (0.01, 0.005)]
order_ratio = cw[0] / cw[1]
assert 3.2 < order_ratio < 4.8
far = []
for w, P, M in ((80.0, 160.0, 12), (320.0, 640.0, 48)):
    c = slit_parts("parallel", w, P, M, eps_abs, depth, 1280.0)[1]
    band = abs(np.arange(-M, M + 1) * wavelength / P) < 0.5
    far.append(np.linalg.norm(c[band]) * np.sqrt(P))
assert far[1] < 0.5 * far[0]

# ---- worked example
M = 16
main = decompose(width, height, cell, M, eps_abs, depth)
k = np.arange(-M, M + 1) * wavelength / cell
pupil = np.hypot(k[:, None], k[None, :]) <= 2 * NA / reduction
err, perr = errors(main), errors(main, pupil)
assert err[1] < err[0]
shape = (main["thin"] * corner_kernel(cell, M, depth)
         / green(np.array(0.0), np.array(0.0), depth))
est = [rel(main["corner"] - e, main["signal"])
       for e in (main["product"], shape)]
bias = [isolated_edge(p, cell, M, eps_abs, depth, 8*cell)[M]*cell/main["delta"]
        for p in ("perpendicular", "parallel")]
short = isolated_edge("parallel", cell, M, eps_abs, depth, 4 * cell)
long = isolated_edge("parallel", cell, M, eps_abs, depth, 8 * cell)
coarse = decompose(width, height, cell, 12, eps_abs, depth)
wide = decompose(width, height, 200.0, 15, eps_abs, depth)
small = decompose(50.0, 40.0, cell, 12, eps_abs, depth)
large = decompose(110.0, 90.0, cell, 12, eps_abs, depth)
double = decompose(width, height, cell, 12, eps_abs, 2 * depth)
less = decompose(width, height, cell, 12, (0.93 + 0.035j)**2, depth)
tilt = np.sin(np.radians(6))
s_normal = slit("parallel", height, cell, M, eps_abs, depth)[M]
s_tilt = slit("parallel", height, cell, M, eps_abs, depth, tilt)[M]


def show(label, value, unit=""):
    if np.iscomplexobj(value):
        text = f"{value.real:.4g} {value.imag:+.4g}i"
    else:
        text = f"{value:.4g}"
    print(f"{label}: {text} {unit}".rstrip())


def triple(label, e):
    print(f"{label}: " + ", ".join(f"{100*x:.2f}" for x in e) + " %")


show("photon energy", photon_ev, "eV")
show("wavelength", wavelength, "nm")
show("TaN index (rough)", index)
show("absorber thickness", thickness, "nm")
print(f"opening and cell: {width:.0f} x {height:.0f}, {cell:.0f} nm")
show("phase thickness k0 d", depth, "rad")
show("open amplitude t_o", np.exp(1j * depth))
show("absorber amplitude t_b", film(eps_abs, depth))
show("absorber intensity", abs(film(eps_abs, depth))**2)
show("3D vs slit solver, rel. gap", slit_gap)
show("lossless power gap", power_gap)
show("weak corner vs Green, rel. gap", corner_gap)
show("weak Ey vs Green, rel. gap", ey_gap)
show("coupling ratio, contrast halved", order_ratio)
show("coupling ratio, distance x4", far[1] / far[0])
print("Errors: thin, +edges, +edges+coupling (of opening signal)")
triple("near field", err)
triple("pupil-reachable orders", perr)
for name in ("edges", "coupling", "corner", "Ey"):
    show(f"norm {name}/signal", 100*rel(main[name], main["signal"]), "%")
show("error with product corner", 100 * est[0], "%")
show("error with weak-shape corner", 100 * est[1], "%")
show("edge displacement, E perp", bias[0], "nm")
show("edge displacement, E par", bias[1], "nm")
bohr = const.physical_constants["Bohr radius"][0] * 1e9
show("same, E par", bias[1] / bohr, "bohr")
for name in ("signal", "thin", "edges", "coupling", "corner"):
    show(f"effective area {name}", area(main, name), "nm2")
print("Size sweep at order 12, near-field errors as above")
triple("50 x 40 nm", errors(small))
triple("80 x 60 nm", errors(coarse))
triple("110 x 90 nm", errors(large))
for tag, r in (("50 x 40", small), ("110 x 90", large)):
    show(f"corner area {tag} nm", area(r, "corner"), "nm2")
show("corner norm, order 16", np.linalg.norm(main["corner"])*cell, "nm")
show("corner norm, order 12", np.linalg.norm(coarse["corner"])*cell, "nm")
show("corner norm, cell 200 nm", np.linalg.norm(wide["corner"])*200, "nm")
show("area shift, order 12 to 16",
     area(main, "signal") - area(coarse, "signal"), "nm2")
show("corner area, order 12", area(coarse, "corner"), "nm2")
show("corner area, cell 200 nm", area(wide, "corner"), "nm2")
show("edge shift, edge cell 640 to 1280 nm", 100*rel(short-long, long), "%")
triple("unfolded double pass errors", errors(double))
triple("errors with k = 0.035", errors(less))
show("6 deg shadow length", thickness * np.tan(np.radians(6)), "nm")
show("6 deg slit zero-order change",
     100 * (abs(s_tilt) / abs(s_normal) - 1), "%")
show("area lost, four 10 nm radii", 4 * (1 - np.pi/4) * 10.0**2, "nm2")
print("ALL CHECKS PASSED")
```

Running it gives:

```
photon energy: 91.8 eV
wavelength: 13.51 nm
TaN index (rough): 0.93 +0.04i
absorber thickness: 60 nm
opening and cell: 80 x 60, 160 nm
phase thickness k0 d: 27.91 rad
open amplitude t_o: -0.9354 +0.3535i
absorber amplitude t_b: 0.2213 +0.241i
absorber intensity: 0.1071
3D vs slit solver, rel. gap: 4.793e-14
lossless power gap: 3.331e-16
weak corner vs Green, rel. gap: 0.002739
weak Ey vs Green, rel. gap: 0.003603
coupling ratio, contrast halved: 4.28
coupling ratio, distance x4: 0.3514
Errors: thin, +edges, +edges+coupling (of opening signal)
near field: 43.30, 8.95, 8.77 %
pupil-reachable orders: 15.31, 0.69, 0.70 %
norm edges/signal: 44.9 %
norm coupling/signal: 1.828 %
norm corner/signal: 8.768 %
norm Ey/signal: 0.9204 %
error with product corner: 2.218 %
error with weak-shape corner: 5.702 %
edge displacement, E perp: 0.1847 -2.868i nm
edge displacement, E par: 0.6919 -2.77i nm
same, E par: 13.07 -52.35i bohr
effective area signal: 4893 -774.4i nm2
effective area thin: 4800 -9.736e-14i nm2
effective area edges: 132.9 -787.4i nm2
effective area coupling: 0.7649 -1.697i nm2
effective area corner: -40.28 +14.64i nm2
Size sweep at order 12, near-field errors as above
50 x 40 nm: 54.15, 13.72, 13.18 %
80 x 60 nm: 42.31, 8.56, 8.35 %
110 x 90 nm: 34.30, 5.79, 5.66 %
corner area 50 x 40 nm: -40.55 +15.19i nm2
corner area 110 x 90 nm: -39.66 +15.11i nm2
corner norm, order 16: 6.946 nm
corner norm, order 12: 6.607 nm
corner norm, cell 200 nm: 6.6 nm
area shift, order 12 to 16: 3.85 -2.395i nm2
corner area, order 12: -40.14 +14.97i nm2
corner area, cell 200 nm: -40.13 +14.96i nm2
edge shift, edge cell 640 to 1280 nm: 3.592 %
unfolded double pass errors: 68.80, 21.04, 20.32 %
errors with k = 0.035: 41.79, 8.37, 8.17 %
6 deg shadow length: 6.306 nm
6 deg slit zero-order change: -0.9795 %
area lost, four 10 nm radii: 85.84 nm2
ALL CHECKS PASSED
```
